# Transient surface heating of SiC under a constant heat flux: verification in Python

```python
"""
Result under test: a constant flux q entering a half-space from t = 0
raises its surface temperature by 2*q*sqrt(t/(pi*k*C)).
k: conductivity, C: volumetric heat capacity, alpha = k/C,
L = sqrt(alpha*t): diffusion length, z: depth below the surface.
SI units are used internally. Device values are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, solve_ivp
from scipy.special import erf, erfc, erfcx

q = 1.0e9
k = 400.0
C = 2.2e6
t = 1.0e-6
T_start = 300.0
um = 1.0e-6
alpha = k / C
L = np.sqrt(alpha * t)


def surface_rise(time, conductivity=k):
    return 2 * q * np.sqrt(time / (np.pi * conductivity * C))


def profile(z, time=t):
    length = np.sqrt(alpha * time)
    x = z / (2 * length)
    return q / k * (2 * length * np.exp(-x**2) / np.sqrt(np.pi)
                    - z * erfc(x))


def solve_slab(times, conductivity=k, k_power=0.0, c_power=0.0,
               source_depth=0.0, film_capacity=0.0):
    """Finite volumes on a 150 um slab with an insulated back.
    Properties vary as (T/T_start)**power. The source lies at the surface
    or falls linearly to zero at source_depth."""
    z = np.linspace(0, 150 * um, 601)
    h = z[1] - z[0]
    faces = np.concatenate(([0.0], (z[1:] + z[:-1]) / 2, [z[-1]]))
    widths = np.diff(faces)
    power = np.zeros_like(z)
    if source_depth == 0:
        power[0] = q
    else:
        fraction = 1 - (1 - np.minimum(faces / source_depth, 1))**2
        power = q * np.diff(fraction)

    def rate(_, rise):
        middle = (rise[1:] + rise[:-1]) / 2
        k_face = conductivity * (1 + middle / T_start)**k_power
        flow = k_face * (rise[:-1] - rise[1:]) / h
        net = power.copy()
        net[:-1] -= flow
        net[1:] += flow
        capacity = C * (1 + rise / T_start)**c_power * widths
        capacity[0] += film_capacity
        return net / capacity

    result = solve_ivp(rate, (0, times[-1]), np.zeros_like(z),
                       method="LSODA", t_eval=times, lband=1, uband=1,
                       rtol=1e-7, atol=1e-7)
    assert result.success
    return z, result.y


# Symbolic test of the differential equation and the surface flux.
zs, ts, als, ks, qs = sp.symbols("z t alpha k q", positive=True)
Ts = qs / ks * (2 * sp.sqrt(als * ts / sp.pi)
                * sp.exp(-zs**2 / (4 * als * ts))
                - zs * sp.erfc(zs / (2 * sp.sqrt(als * ts))))
residual = sp.simplify(sp.diff(Ts, ts) - als * sp.diff(Ts, zs, 2))
assert residual == 0
assert sp.simplify(-ks * sp.diff(Ts, zs).subs(zs, 0) - qs) == 0

# Quadrature tests of the error-function integral and stored energy.
erfc_area = quad(erfc, 0, 10)[0]
assert abs(erfc_area - 1 / np.sqrt(np.pi)) < 1e-9
stored = C * L * quad(lambda x: profile(x * L), 0, 20)[0]
assert abs(stored / (q * t) - 1) < 1e-7

# Direct numerical solution of the slice energy balances.
ideal = surface_rise(t)
grid, rises = solve_slab([t / 4, t])
numeric = rises[0, -1]
assert abs(numeric / ideal - 1) < 5e-4
assert abs(rises[0, 1] / rises[0, 0] - 2) < 3e-3
assert np.max(np.abs(rises[:, -1] - profile(grid))) < 0.02
numeric_flux = -k * np.diff(rises[:, -1]) / np.diff(grid)
face_depth = (grid[1:] + grid[:-1]) / 2
assert np.max(np.abs(numeric_flux / q - erfc(face_depth / (2 * L)))) < 1e-3

# Heat generated by a triangular field in the drift layer.
drift = 10 * um
drift_rise = quad(lambda x: 2 * (1 - x) * profile(x * drift), 0, 1)[0]
drift_numeric = solve_slab([t], source_depth=drift)[1][0, -1]
assert abs(drift_numeric / drift_rise - 1) < 1e-3

# Heat stored in a thin aluminium film at the surface.
film_thickness = 4 * um
C_metal = 2.4e6
k_metal = 237.0
film_capacity = C_metal * film_thickness
effusivity = np.sqrt(k * C)
b = film_capacity / effusivity
film_rise = q / effusivity * (2 * np.sqrt(t / np.pi)
                              - b * (1 - erfcx(np.sqrt(t) / b)))
film_numeric = solve_slab([t], film_capacity=film_capacity)[1][0, -1]
assert abs(film_numeric / film_rise - 1) < 1e-3
film_time = film_thickness**2 * C_metal / k_metal

# Nonlinear solver test: equal powers keep alpha constant, so the
# integral of k/k_start over temperature has the linear solution.
k_power, c_power = -1.3, 0.7
m = 1 + k_power
kirchhoff = T_start * ((1 + m * ideal / T_start)**(1 / m) - 1)
nonlinear = solve_slab([t], k_power=k_power, c_power=k_power)[1][0, -1]
assert abs(nonlinear / kirchhoff - 1) < 1e-3
k_only_rise = solve_slab([t], k_power=k_power)[1][0, -1]
kc_rise = solve_slab([t], k_power=k_power, c_power=c_power)[1][0, -1]

# Lower conductivity along the c axis.
k_axis = 330.0
axis_rise = surface_rise(t, k_axis)
axis_numeric = solve_slab([t], conductivity=k_axis)[1][0, -1]
assert abs(axis_numeric / axis_rise - 1) < 1e-3

# A point near a straight edge: time integral against point sources.
edge = 20 * um
edge_rise = ideal * quad(
    lambda x: 0.5 * (1 + erf(edge / (2 * L * x))), 0, 1)[0]
ratio = edge / L
inside = quad(lambda x: 2 * np.pi * erfc(x / 2), 0, ratio)[0]
outside = quad(lambda x: (2 * np.pi - 2 * np.arccos(ratio / x))
               * erfc(x / 2), ratio, 20, limit=200)[0]
edge_points = q * L / (2 * np.pi * k) * (inside + outside)
assert abs(edge_points / edge_rise - 1) < 1e-5

# Order-of-magnitude phonon corrections, die thickness and field.
sound_speed = 8.0e3
grey_path = 3 * k / (C * sound_speed)
long_path = 1 * um
grey_shift = q * grey_path / k
long_shift = q * long_path / k
die = 150 * um
back_fraction = erfc(die / (2 * L))
voltage = 800.0
current_density = 125.0e4
assert abs(voltage * current_density / q - 1) < 1e-12
peak_field = 2 * voltage / drift
critical_field = 2.5e8
assert peak_field < critical_field

# Drift heating and metal storage are the two largest effects sized.
largest = min(ideal - drift_rise, ideal - film_rise)
others = [abs(k_only_rise - ideal), abs(kc_rise - ideal),
          axis_rise - ideal, ideal - edge_rise, long_shift, grey_shift]
assert largest > max(others)

combined = solve_slab([t], k_power=k_power, c_power=c_power,
                      source_depth=drift,
                      film_capacity=film_capacity)[1][0, -1]
combined_axis = solve_slab([t], conductivity=k_axis, k_power=k_power,
                           c_power=c_power, source_depth=drift,
                           film_capacity=film_capacity)[1][0, -1]


def show(label, value, unit, form=".2f"):
    print(f"{label}: {value:{form}} {unit}")


show("Flux", q / 1e9, "GW/m^2")
show("Flux, converted", q / 1e7, "kW/cm^2", ".0f")
show("Conductivity", k, "W/(m K)", ".0f")
show("Heat capacity", C / 1e6, "MJ/(m^3 K)")
show("Pulse time", t * 1e6, "us")
show("Starting temperature", T_start, "K", ".0f")
show("Diffusivity", alpha * 1e4, "cm^2/s", ".3f")
show("Diffusion length L", L / um, "um")
show("Effusivity sqrt(kC)", effusivity, "J/(m^2 K s^0.5)", ".0f")
show("Integral of erfc", erfc_area, "(no unit)", ".6f")
show("Surface rise, formula", ideal, "K", ".3f")
show("Surface rise, finite volumes", numeric, "K", ".3f")
show("Surface rise at 0.25 us, formula", surface_rise(t / 4), "K")
show("Surface temperature", T_start + ideal, "K", ".1f")
show("Energy supplied", q * t, "J/m^2", ".1f")
show("Energy stored, quadrature", stored, "J/m^2", ".1f")
show("Equivalent heated thickness", q * t / (C * ideal) / um, "um")
for depth in (5, 10, 20, 40):
    show(f"Rise at depth {depth} um", profile(depth * um), "K")
show("Voltage", voltage, "V", ".0f")
show("Current density", current_density / 1e4, "A/cm^2", ".0f")
show("Drift-layer thickness", drift / um, "um", ".0f")
show("Peak field", peak_field / 1e8, "MV/cm")
show("Rough critical field", critical_field / 1e8, "MV/cm")
show("Rise with drift-layer heating", drift_rise, "K")
show("Aluminium thickness", film_thickness / um, "um", ".0f")
show("Aluminium heat capacity", C_metal / 1e6, "MJ/(m^3 K)")
show("Aluminium conductivity", k_metal, "W/(m K)", ".0f")
show("Aluminium diffusion time", film_time * 1e6, "us")
show("Rise with metal storage", film_rise, "K")
show("Power of T in k", k_power, "(no unit)", ".1f")
show("Power of T in C", c_power, "(no unit)", ".1f")
show("Rise with k(T) only", k_only_rise, "K")
show("Rise with k(T) and C(T)", kc_rise, "K")
show("Rough c-axis conductivity", k_axis, "W/(m K)", ".0f")
show("Rise with c-axis conductivity", axis_rise, "K")
show("Distance from edge", edge / um, "um", ".0f")
show("Rise at that distance", edge_rise, "K")
show("Die thickness", die / um, "um", ".0f")
show("Flux fraction at die back", back_fraction, "(no unit)", ".1e")
show("Rough sound speed", sound_speed / 1e3, "km/s", ".1f")
show("Grey phonon mean free path", grey_path * 1e9, "nm", ".0f")
show("Grey-path temperature scale", grey_shift, "K")
show("Rough long phonon path", long_path / um, "um", ".1f")
show("Long-path temperature scale", long_shift, "K")
show("Combined rise, k = 400 W/(m K)", combined, "K")
show("Combined rise, c-axis k", combined_axis, "K")
print("PASS")
```

Output:

```
Flux: 1.00 GW/m^2
Flux, converted: 100 kW/cm^2
Conductivity: 400 W/(m K)
Heat capacity: 2.20 MJ/(m^3 K)
Pulse time: 1.00 us
Starting temperature: 300 K
Diffusivity: 1.818 cm^2/s
Diffusion length L: 13.48 um
Effusivity sqrt(kC): 29665 J/(m^2 K s^0.5)
Integral of erfc: 0.564190 (no unit)
Surface rise, formula: 38.038 K
Surface rise, finite volumes: 38.037 K
Surface rise at 0.25 us, formula: 19.02 K
Surface temperature: 338.0 K
Energy supplied: 1000.0 J/m^2
Energy stored, quadrature: 1000.0 J/m^2
Equivalent heated thickness: 11.95 um
Rise at depth 5 um: 26.84 K
Rise at depth 10 um: 18.15 K
Rise at depth 20 um: 7.23 K
Rise at depth 40 um: 0.62 K
Voltage: 800 V
Current density: 125 A/cm^2
Drift-layer thickness: 10 um
Peak field: 1.60 MV/cm
Rough critical field: 2.50 MV/cm
Rise with drift-layer heating: 30.57 K
Aluminium thickness: 4 um
Aluminium heat capacity: 2.40 MJ/(m^3 K)
Aluminium conductivity: 237 W/(m K)
Aluminium diffusion time: 0.16 us
Rise with metal storage: 29.03 K
Power of T in k: -1.3 (no unit)
Power of T in C: 0.7 (no unit)
Rise with k(T) only: 39.98 K
Rise with k(T) and C(T): 39.27 K
Rough c-axis conductivity: 330 W/(m K)
Rise with c-axis conductivity: 41.88 K
Distance from edge: 20 um
Rise at that distance: 36.45 K
Die thickness: 150 um
Flux fraction at die back: 3.7e-15 (no unit)
Rough sound speed: 8.0 km/s
Grey phonon mean free path: 68 nm
Grey-path temperature scale: 0.17 K
Rough long phonon path: 1.0 um
Long-path temperature scale: 2.50 K
Combined rise, k = 400 W/(m K): 22.99 K
Combined rise, c-axis k: 24.05 K
PASS
```
